# Current through an oxide breakdown path as a quantum point contact: verification in Python

```python
"""
Zero-temperature current of a single-mode quantum point contact.
Result under test (atomic units, e = hbar = m_e = 1):
  I = ln{[1+exp(a(b V-Phi))]/[1+exp(-a((1-b)V+Phi))]} / (pi a)
Phi : barrier top above the equilibrium Fermi level
a   : 2 pi/omega, for the barrier Phi - m omega^2 x^2/2
b   : fraction of V dropped between left contact and barrier top
V   : mu_left - mu_right; positive I is electron flow left to right
Energies are held in hartree and lengths in bohr inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

EV = const.e / const.physical_constants["Hartree energy"][0]
NM = 1e-9 / const.physical_constants["Bohr radius"][0]
MICROAMP = const.physical_constants["atomic unit of current"][0] * 1e6
MICROSIEMENS = MICROAMP * EV   # one atomic unit of conductance, in uS
KELVIN = const.k / const.physical_constants["Hartree energy"][0]


def law(bias, phi, alpha, beta):
    upper = np.logaddexp(0, alpha * (beta * bias - phi))
    lower = np.logaddexp(0, -alpha * ((1 - beta) * bias + phi))
    return (upper - lower) / (np.pi * alpha)


def logistic_transmission(energy, phi, alpha):
    return expit(alpha * (energy - phi))


def scattering(energy, potential, half_length, mass):
    """Transmission by integrating the Schroedinger equation leftwards."""
    def wave_number(x):
        return np.sqrt(2 * mass * (energy - potential(x)))

    def end_data(x):
        h = 1e-3
        k = wave_number(x)
        slope = (wave_number(x + h) - wave_number(x - h)) / (2 * h)
        return k, slope / (2 * k)

    k_right, g_right = end_data(half_length)
    k_left, g_left = end_data(-half_length)

    def equation(x, y):
        return [y[1], 2 * mass * (potential(x) - energy) * y[0]]

    start = np.array([1.0, 1j * k_right - g_right], dtype=complex)
    sol = solve_ivp(equation, (half_length, -half_length), start,
                    method="DOP853", rtol=1e-8, atol=1e-10)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    incident = (dpsi + (1j * k_left + g_left) * psi) / (2j * k_left)
    return k_right / (k_left * abs(incident) ** 2)


# Example parameters: rough values for soft breakdown of a thin gate oxide
phi = 1.0 * EV
width = 1.0 * NM
mass = 0.5
beta = 0.5
bias = 1.0 * EV
temperature = 300.0
band_depth = 0.2 * EV
permittivity = 2.2

omega = np.sqrt(8 * phi / mass) / width
alpha = np.pi * width * np.sqrt(mass / (2 * phi))
osc_length = 1 / np.sqrt(mass * omega)
far = 12 * osc_length


def parabola(top, field=0.0):
    return lambda x: top - 0.5 * mass * omega**2 * x**2 - field * x


# Tunnelling action at the Fermi level, by quadrature
action = 2 * quad(lambda x: np.sqrt(max(0.0, 2 * mass * parabola(phi)(x))),
                  -width / 2, width / 2)[0]
assert abs(action / (alpha * phi) - 1) < 1e-6

# Fourier integral from incoming to outgoing variable, damping -> 0
def transfer_weight(eps, side, damping):
    z = np.arange(-30, np.log(40 / damping), 5e-5)
    s = 0.5 - 1j * eps
    integrand = np.exp(s * z - (damping - 1j * side) * np.exp(z))
    return abs(np.sum(integrand) * 5e-5) ** 2 / (2 * np.pi)


for eps in (-0.4, 0.3):
    for side in (1, -1):
        weight = (2 * transfer_weight(eps, side, 0.01)
                  - transfer_weight(eps, side, 0.02))
        assert abs(weight - expit(2 * np.pi * eps * side)) < 2e-3

# Transmission below, at and above the barrier top
worst_transmission = 0.0
for energy in np.array([-0.2, 0.0, 0.5, 1.0, 1.4]) * EV:
    numeric = scattering(energy, parabola(phi), far, mass)
    formula = logistic_transmission(energy, phi, alpha)
    worst_transmission = max(worst_transmission, abs(numeric / formula - 1))
assert worst_transmission < 2e-3

# Current per unit energy of one mode: explicit sum over ring states
sites = 400000
k_ring = 2 * np.pi * np.arange(1, sites // 2) / sites
e_ring = -2 * np.cos(k_ring)
inside = (e_ring > -1.1) & (e_ring < 0.4)
ring_current = np.sum(2 * 2 * np.sin(k_ring[inside])) / sites
assert abs(ring_current / (1.5 / np.pi) - 1) < 1e-4

# Current law against quadrature of the numerical transmission
nodes, weights = np.polynomial.legendre.leggauss(10)
worst_current = 0.0
for top_ev, v_ev, b in ((1.0, 1.0, 0.5), (1.0, -1.2, 0.7),
                        (0.2, 1.0, 1.0), (-0.5, 0.8, 0.3)):
    v, top = v_ev * EV, top_ev * EV
    energies = (b - 0.5) * v + 0.5 * v * nodes
    values = [scattering(e, parabola(top), far, mass) for e in energies]
    direct = 0.5 * v * np.dot(weights, values) / np.pi
    worst_current = max(worst_current,
                        abs(direct / law(v, top, alpha, b) - 1))
assert worst_current < 2e-3

# Contact exchange, differential conductance and limiting forms
assert np.isclose(law(-bias, phi, alpha, 0.7),
                  -law(bias, phi, alpha, 0.3), rtol=1e-10)


def slope(v, b, top=phi):
    h = 1e-4 * EV
    return (law(v + h, top, alpha, b) - law(v - h, top, alpha, b)) / (2 * h)


def slope_formula(v, b):
    return (b * logistic_transmission(b * v, phi, alpha) + (1 - b)
            * logistic_transmission(-(1 - b) * v, phi, alpha)) / np.pi


for v_ev, b in ((0.7, 0.3), (2.5, 0.6), (-1.5, 0.8)):
    assert abs(slope(v_ev * EV, b) / slope_formula(v_ev * EV, b) - 1) < 1e-5
conductance = 1 / (np.pi * (1 + np.exp(alpha * phi)))
assert abs(slope(0.0, 0.3) / conductance - 1) < 1e-5
assert abs(slope(12 * EV, 0.4) * np.pi / 0.4 - 1) < 1e-4
assert abs(law(bias, -4 * EV, alpha, beta) * np.pi / bias - 1) < 1e-5


def tunnelling(v, top, b):
    return (np.exp(-alpha * top) / (np.pi * alpha)
            * (np.exp(alpha * b * v) - np.exp(-alpha * (1 - b) * v)))


high = 3 * EV
for b in (0.3, 0.5):
    assert abs(tunnelling(bias, high, b)
               / law(bias, high, alpha, b) - 1) < 1e-5
quantum = const.physical_constants["conductance quantum"][0] * 1e6
assert abs(MICROSIEMENS / np.pi / quantum - 1) < 1e-6

# Finite temperature, by quadrature over both Fermi functions
def warm_current(top):
    e = np.linspace(-4 * EV, 4 * EV, 80001)
    kt = KELVIN * temperature
    occupation = (expit((beta * bias - e) / kt)
                  - expit((-(1 - beta) * bias - e) / kt))
    y = logistic_transmission(e, top, alpha) * occupation
    return np.sum(0.5 * (y[1:] + y[:-1])) * (e[1] - e[0]) / np.pi


thermal_x = alpha * KELVIN * temperature
thermal_factor = np.pi * thermal_x / np.sin(np.pi * thermal_x)
assert abs(warm_current(high) / law(bias, high, alpha, beta)
           / thermal_factor - 1) < 1e-4

# Uniform potential drop: shifted top checked by direct scattering
top_shift = bias**2 / (16 * phi)
for energy in (0.0, 0.4 * EV):
    tilted = scattering(energy, parabola(phi, bias / width), far, mass)
    shifted = logistic_transmission(energy, phi + top_shift, alpha)
    assert abs(tilted / shifted - 1) < 3e-3

# Finite barrier joined to flat leads
def finite_ratio(depth):
    edge = width / 2 * np.sqrt(1 + depth / phi)
    shape = parabola(phi)
    numeric = scattering(0.0, lambda x: max(shape(x), -depth),
                         1.05 * edge, mass)
    return numeric / logistic_transmission(0.0, phi, alpha)


assert abs(finite_ratio(20 * EV) - 1) < 0.05   # deep leads restore the law
shallow_ratio = finite_ratio(band_depth)

# Remaining neglected effects
current = law(bias, phi, alpha, beta)
bottom = max(-(1 - beta) * bias, beta * bias - band_depth)
supplied = quad(lambda e: logistic_transmission(e, phi, alpha),
                bottom, beta * bias)[0] / np.pi
# Round harmonic cross-section: next level is double and has twice the
# transverse energy, hence twice the longitudinal barrier curvature.
# Mixing between modes, which makes this level's share much smaller,
# is left out.
phi_next = 2 * (phi + band_depth) - band_depth
next_modes = 2 * law(bias, phi_next, alpha / np.sqrt(2), beta)
# Image lowering midway between planar metals. The check integrates the
# induced potential over in-plane wave number k (u = k * width); the
# energy of a charge in its own induced potential is half the product.
image = np.log(2) / (permittivity * width)
induced = quad(lambda u: 1 - np.tanh(u / 2), 0, 60)[0]
induced /= permittivity * width
assert abs(0.5 * induced / image - 1) < 1e-6
image_current = law(bias, phi - image, alpha, beta)

print("INPUTS (rough soft-breakdown values)")
print(f"barrier height Phi = {phi/EV:.2f} eV")
print(f"barrier width t = {width/NM:.2f} nm")
print(f"effective mass = {mass:.2f} m_e")
print(f"voltage fraction beta = {beta:.2f}")
print(f"voltage across path = {bias/EV:.2f} V")
print("BARRIER AND CONDUCTANCE")
print(f"hbar omega = {omega/EV:.4f} eV")
print(f"alpha = {alpha*EV:.4f} 1/eV")
print(f"alpha*Phi = {alpha*phi:.4f}")
print(f"T at Fermi level, V=0: {logistic_transmission(0,phi,alpha):.4e}")
print(f"T at mu_L, V=1 V: {logistic_transmission(beta*bias,phi,alpha):.4e}")
print(f"T at mu_R, V=1 V: "
      f"{logistic_transmission(-(1-beta)*bias,phi,alpha):.4e}")
print(f"conductance quantum = {MICROSIEMENS/np.pi:.4f} uS")
print(f"small-bias conductance = {conductance*MICROSIEMENS:.4f} uS")
print("MAIN RESULT")
print(f"current at 1 V = {current*MICROAMP:.4f} uA")
print(f"same current = {current:.4e} atomic units")
print(f"tunnelling form = {tunnelling(bias,phi,beta)*MICROAMP:.4f} uA")
print(f"fully open mode = {bias/np.pi*MICROAMP:.3f} uA")
print("V (V), I (uA), dI/dV (uS), beta=0.5")
for v_ev in (0.25, 0.5, 1.0, 1.5, 2.0, 3.0):
    v = v_ev * EV
    print(f"{v_ev:.2f}  {law(v,phi,alpha,beta)*MICROAMP:.4f}  "
          f"{slope_formula(v,beta)*MICROSIEMENS:.4f}")
print(f"high-bias slope limit = {beta*MICROSIEMENS/np.pi:.3f} uS")
print(f"beta=0.7, +1 V: {law(bias,phi,alpha,0.7)*MICROAMP:.4f} uA")
print(f"beta=0.7, -1 V: {law(-bias,phi,alpha,0.7)*MICROAMP:.4f} uA")
print("NEGLECTED EFFECTS AT 1 V (I/I_law unless stated)")
print(f"temperature = {temperature:.0f} K")
print(f"alpha*k*T = {thermal_x:.4f}")
print(f"deep-tunnelling thermal factor = {thermal_factor:.4f}")
print(f"thermal current ratio = {warm_current(phi)/current:.4f}")
print(f"mean field V/t = {bias/EV/(width/NM)*10:.2f} MV/cm")
print(f"uniform-drop top shift = {top_shift/EV:.4f} eV")
print(f"uniform-drop current ratio = "
      f"{law(bias,phi+top_shift,alpha,beta)/current:.4f}")
print(f"cathode band depth = {band_depth/EV:.2f} eV")
print(f"current ratio, energy cut only (parabolic T) = {supplied/current:.4f}")
print(f"finite/parabolic T at E=0, V=0: {shallow_ratio:.4f}")
print(f"next-mode barrier = {phi_next/EV:.2f} eV")
print(f"next-mode current / I_law, modes unmixed = {next_modes/current:.4f}")
print(f"electronic permittivity = {permittivity:.2f}")
print(f"planar image lowering = {image/EV:.4f} eV")
print(f"image current ratio, bare Phi = {image_current/current:.3f}")
print("NUMERICAL CHECKS")
print(f"largest relative T error = {worst_transmission:.1e}")
print(f"largest relative I error = {worst_current:.1e}")
print("success")
```

Running it gives:

```
INPUTS (rough soft-breakdown values)
barrier height Phi = 1.00 eV
barrier width t = 1.00 nm
effective mass = 0.50 m_e
voltage fraction beta = 0.50
voltage across path = 1.00 V
BARRIER AND CONDUCTANCE
hbar omega = 1.1042 eV
alpha = 5.6904 1/eV
alpha*Phi = 5.6904
T at Fermi level, V=0: 3.3668e-03
T at mu_L, V=1 V: 5.4930e-02
T at mu_R, V=1 V: 1.9631e-04
conductance quantum = 77.4809 uS
small-bias conductance = 0.2609 uS
MAIN RESULT
current at 1 V = 0.7666 uA
same current = 1.1573e-04 atomic units
tunnelling form = 0.7887 uA
fully open mode = 77.481 uA
V (V), I (uA), dI/dV (uS), beta=0.5
0.25  0.0708  0.3289
0.50  0.1784  0.5669
1.00  0.7666  2.1356
1.50  2.9402  7.5273
2.00  9.4378  19.3707
3.00  39.5097  36.6125
high-bias slope limit = 38.740 uS
beta=0.7, +1 V: 2.2613 uA
beta=0.7, -1 V: -0.2504 uA
NEGLECTED EFFECTS AT 1 V (I/I_law unless stated)
temperature = 300 K
alpha*k*T = 0.1471
deep-tunnelling thermal factor = 1.0365
thermal current ratio = 1.0333
mean field V/t = 10.00 MV/cm
uniform-drop top shift = 0.0625 eV
uniform-drop current ratio = 0.7066
cathode band depth = 0.20 eV
current ratio, energy cut only (parabolic T) = 0.6757
finite/parabolic T at E=0, V=0: 2.6796
next-mode barrier = 2.20 eV
next-mode current / I_law, modes unmixed = 0.0528
electronic permittivity = 2.20
planar image lowering = 0.4537 eV
image current ratio, bare Phi = 10.079
NUMERICAL CHECKS
largest relative T error = 3.7e-05
largest relative I error = 2.6e-05
success
```
